\section*{Averaging Rules for the Masses of a Short-Period Superlattice}

\section{One stack, two masses}

Stack wells 2.0 nm wide, in which an electron has mass $0.067\,m_0$, with barriers 1.0 nm wide and 0.25 eV high, in which it has mass $0.092\,m_0$. Each layer is isotropic. Yet at the bottom of the lowest miniband the layer model gives a mass of $0.0768\,m_0$ along the growth direction and $0.0729\,m_0$ in the plane. Part of this difference comes from the finite period. Within the model defined below, the rest would remain for arbitrarily thin layers, because the same two masses, in the same proportions, are averaged in two different ways.

Hartree atomic units ($\hbar=m_0=1$) are used in the derivation. Let $z$ be the growth direction, $k$ the in-plane wavenumber, and $m(z)>0$ and $V(z)$ the mass and band edge, both bounded and of period $d$. The one-band envelope $\psi$ obeys the BenDaniel--Duke equation
\begin{equation}
-\frac12\frac{d}{dz}\left(\frac1m\frac{d\psi}{dz}\right)+W\psi=E\psi,
\qquad W=V+\frac{k^2}{2m},
\label{eq:bdd}
\end{equation}
with $\psi$ and $\varphi=\psi'/m$ continuous at interfaces. This ordering of the kinetic energy is an assumption. So is the use of envelope functions, which requires layers thick compared with atomic spacings. Angle brackets denote the average over one period, so that for layers each value is weighted by thickness. Write $M=\langle m\rangle$, and let $q$ be the Bloch wavenumber: $\psi(z+d)=e^{iqd}\psi(z)$.

\paragraph{Theorem.} Let $d\to0$ with $q$, $k$ and the shapes of $m$ and $V$ within the period held fixed. The lowest miniband is then
\begin{equation}
E(q,k)=\langle V\rangle+\frac{q^2}{2M}+\frac{k^2}{2}\left\langle\frac1m\right\rangle+O(d^2).
\label{eq:law}
\end{equation}

The potential averages, the growth-direction mass is the mean mass, and the in-plane inverse mass is the mean inverse mass. These are leading-order statements, and they depend on the ordering in (\ref{eq:bdd}). For the ordering $-\frac12m^{-1/2}\nabla^2m^{-1/2}$ the function $m^{-1/2}\psi$ and its slope are continuous, the same limit gives $q^2+k^2=2\langle m(E-V)\rangle$, and the miniband is isotropic with mass $M$ and bottom $\langle mV\rangle/M$. In the opening example that ordering leaves a mass difference of only 0.9\% at $d=3$ nm and none as $d\to0$.

\section{Two lemmas and the proof}

\paragraph{Lemma 1 (bounds).} For every period $d$, the lowest energy at given $q$ and $k$ satisfies
\begin{equation}
\min W\le E\le\langle W\rangle+\frac{q^2}{2M}.
\label{eq:bound}
\end{equation}

\emph{Proof.} Multiply (\ref{eq:bdd}) by $\psi^*$ and integrate by parts over one period. The boundary terms cancel because $\psi^*\varphi$ is periodic. The lowest energy is therefore the minimum of
\begin{equation}
\frac{\int_0^d\left(|\psi'|^2/2m+W|\psi|^2\right)dz}{\int_0^d|\psi|^2dz}
\end{equation}
over continuous functions with Bloch phase $qd$. The kinetic term is not negative, which gives the lower bound. For the upper bound take
\begin{equation}
\chi(z)=\exp\left[\frac{iq}{M}\int_0^z m(s)\,ds\right].
\label{eq:trial}
\end{equation}
Over one period its phase grows by $(q/M)(Md)=qd$, as required. Since $|\chi|=1$ and $|\chi'|^2/2m=q^2m/(2M^2)$, whose average is $q^2/(2M)$, the quotient equals the right-hand side of (\ref{eq:bound}). $\square$

The homogenized energy thus never lies below the true lowest miniband. Forty random profiles, with masses from 0.05 to $0.5\,m_0$, band edges from 0 to 0.6 eV and periods from 2 to 20 nm, all obeyed the upper bound; the smallest margin was 1.2 meV.

\paragraph{Lemma 2 (trace).} Let $u=2(E-W)$ be bounded. Then
\begin{equation}
2\cos qd=2-d^2M\langle u\rangle+O(d^4).
\label{eq:trace}
\end{equation}

\emph{Proof.} Equation (\ref{eq:bdd}) is the first-order system
\begin{equation}
\frac{d}{dz}\begin{pmatrix}\psi\\ \varphi\end{pmatrix}
=N\begin{pmatrix}\psi\\ \varphi\end{pmatrix},\qquad
N(z)=\begin{pmatrix}0&m\\-u&0\end{pmatrix}.
\label{eq:system}
\end{equation}
The matrix $T$ that carries $(\psi,\varphi)$ across one period has determinant 1, because $N$ has zero trace. One eigenvalue is $e^{iqd}$, so the other is $e^{-iqd}$ and $\mathrm{tr}\,T=2\cos qd$. Iterating the integrated system gives
\begin{equation}
T=1+\int_0^d N(z_1)\,dz_1+\int_0^d dz_1\int_0^{z_1}dz_2\,N(z_1)N(z_2)+\cdots .
\end{equation}
A product of an odd number of off-diagonal matrices is off-diagonal, so odd orders have no trace. In second order,
\begin{equation}
\mathrm{tr}\,N(z_1)N(z_2)=-m(z_1)u(z_2)-u(z_1)m(z_2).
\end{equation}
This is symmetric in $z_1$ and $z_2$, so its integral over the triangle $z_2<z_1$ is half that over the square, namely $\frac12(-2)(dM)(d\langle u\rangle)=-d^2M\langle u\rangle$. The $n$th term is at most of order $d^n/n!$ times the $n$th power of a constant, so the remainder is $O(d^4)$. $\square$

\paragraph{Proof of the theorem.} By Lemma 1, $E$ stays between fixed limits as $d\to0$, so $u$ is bounded and Lemma 2 applies. Inserting $2\cos qd=2-q^2d^2+O(d^4)$ in (\ref{eq:trace}) and dividing by $d^2$,
\begin{equation}
q^2=M\langle u\rangle+O(d^2)=2M\left(E-\langle W\rangle\right)+O(d^2).
\label{eq:lead}
\end{equation}
Solving for $E$ and using $\langle W\rangle=\langle V\rangle+\frac12k^2\langle1/m\rangle$ gives (\ref{eq:law}). $\square$

\paragraph{Remark (series and parallel).} The quantities that average are those that enter (\ref{eq:system}) linearly: $m$ and $W$. Along $z$ the slope is $\psi'=m\varphi$. At fixed $q\ne0$, $\varphi$ changes by only $O(d)$ across a cell, so each layer contributes to the change of $\psi$ in proportion to its mass times its thickness, like resistors in series. In the plane, all layers share nearly the same $|\psi|^2$, and each contributes $k^2/2m$ in proportion to its thickness, like conductors in parallel.

A model with a fourfold mass contrast separates the rules: 60\% of the period has mass $0.05\,m_0$, 40\% has $0.20\,m_0$ and lies 0.2 eV higher. The mean mass is $0.110\,m_0$ and the inverse of the mean inverse mass is $0.0714\,m_0$. The layer model gives growth and in-plane masses of 0.1282 and $0.0657\,m_0$ at $d=4$ nm, 0.1109 and $0.0710\,m_0$ at 1 nm, and 0.1102 and $0.0713\,m_0$ at 0.5 nm.

\section{The leading correction for two layers}

Let layer $A$ have width $a$ and layer $B$ width $b$, with $d=a+b$. Let $\Delta$ mean the value in $B$ minus that in $A$, and put $\ell=ab/d$.

\paragraph{Proposition.} Under the conditions of the theorem,
\begin{equation}
E=\langle W\rangle+\frac{q^2}{2M}-\frac{\ell^2}{24M}\left[2M\Delta W+\frac{\Delta m}{M}q^2\right]^2+O(d^4).
\label{eq:second}
\end{equation}

\emph{Proof.} In one layer $N$ is constant and $N^2=-\kappa^2$ with $\kappa^2=mu$. Its exponential over a width $w$ is $\cos\kappa w+N\sin(\kappa w)/\kappa$. Multiplying the two layer matrices and taking half the trace,
\begin{equation}
\cos qd=\cos\kappa_Aa\cos\kappa_Bb-\frac{m_Au_B+m_Bu_A}{2}\,\frac{\sin\kappa_Aa}{\kappa_A}\,\frac{\sin\kappa_Bb}{\kappa_B}.
\end{equation}
Define $x=m_Aa$, $y=m_Bb$, $p=u_Aa$, $r=u_Bb$ and $s=xr+yp$. Then $\kappa_A^2a^2=xp$ and $\kappa_B^2b^2=yr$. Expanding to fourth order in $d$,
\begin{align}
\cos qd&=1-\tfrac12\Theta+F+O(d^6),\\
\Theta&=xp+yr+s=(x+y)(p+r)=d^2M\langle u\rangle,\\
F&=\frac{(xp)^2+(yr)^2}{24}+\frac{xp\,yr}{4}+\frac{s(xp+yr)}{12}.
\end{align}
With $Q=q^2d^2$ the left side is $1-Q/2+Q^2/24$, so $Q=\Theta-2F+Q^2/12$. In the last term $Q$ may be replaced by $\Theta$ at this order. In $\Theta^2/12-2F$ the squares $(xp)^2$ and $(yr)^2$ cancel, and so do the terms $s(xp+yr)/6$. What remains is
\begin{equation}
\frac{s^2}{12}+\left(\frac16-\frac12\right)xp\,yr=\frac{s^2-4(xr)(yp)}{12}=\frac{(yp-xr)^2}{12}.
\end{equation}
Since $yp-xr=ab(m_Bu_A-m_Au_B)$, division by $d^2$ gives
\begin{equation}
q^2=M\langle u\rangle+\frac{\ell^2}{12}\left(m_Bu_A-m_Au_B\right)^2+O(d^4).
\end{equation}
From $W_A=\langle W\rangle-(b/d)\Delta W$ and $W_B=\langle W\rangle+(a/d)\Delta W$ follow $u_A=\langle u\rangle+2(b/d)\Delta W$ and $u_B=\langle u\rangle-2(a/d)\Delta W$. Hence
\begin{equation}
m_Bu_A-m_Au_B=\langle u\rangle\Delta m+2M\Delta W .
\end{equation}
Inside the square $\langle u\rangle=q^2/M$ suffices, by (\ref{eq:lead}). Solving for $E$ gives (\ref{eq:second}). $\square$

The correction is minus a square, hence never positive, as Lemma 1 demands. It vanishes when $u_A/m_A=u_B/m_B$. If this common ratio is $c^2>0$, the function $\exp(ic\int m\,dz)$ has $\varphi=ic\psi$ and $\varphi'=-c^2m\psi=-u\psi$. The trial function (\ref{eq:trial}), with $q=cM$, is then a solution without reflected waves.

In the contrast model at $q=0.4$ and $k=0.3$ nm$^{-1}$, halving the period from 1.0 to 0.5 nm reduces the error of (\ref{eq:law}) by a factor 4.03 and that of (\ref{eq:second}) by 16.05, as errors of order $d^2$ and $d^4$ should.

\paragraph{Corollary (band bottom and masses).} Insert $\Delta W=\Delta V+\frac12k^2\Delta(1/m)$. To first order in $q^2$ and $k^2$ the squared bracket is
\begin{equation}
4M^2(\Delta V)^2+4M^2\Delta V\,\Delta(1/m)\,k^2+4\Delta V\,\Delta m\,q^2 .
\end{equation}
Multiplying by $-\ell^2/24M$ and comparing with $E_0+q^2/2M_z+k^2/2M_p$, one finds, up to $O(d^4)$,
\begin{align}
E_0&=\langle V\rangle-\frac{\ell^2M(\Delta V)^2}{6},\label{eq:E0}\\
\frac1{M_z}&=\frac1M\left(1-\frac{\ell^2\Delta V\Delta m}{3}\right),\label{eq:Mz}\\
\frac1{M_p}&=\left\langle\frac1m\right\rangle-\frac{\ell^2M\Delta V}{3}\Delta\!\left(\frac1m\right).\label{eq:Mp}
\end{align}
The derivative of an eigenvalue with respect to a parameter is the mean value of the derivative of the Hamiltonian. Hence the probability of finding the electron in $B$ at the band bottom is
\begin{equation}
P_B=\frac{\partial E_0}{\partial V_B}=\frac bd-\frac{\ell^2M\Delta V}{3}+O(d^4).
\label{eq:PB}
\end{equation}
Likewise, differentiation with respect to $k^2/2$ at $k=0$ gives $1/M_p=P_A/m_A+P_B/m_B$, which reproduces (\ref{eq:Mp}). The electron avoids the barrier slightly, so the well mass counts for more in the plane.

\section{The GaAs/AlGaAs example}

The parameters in the opening paragraph are rough values for GaAs wells and AlGaAs barriers with about 30\% aluminium. The averages are
\begin{align}
\langle V\rangle&=\tfrac13(250\ \mathrm{meV})=83.3\ \mathrm{meV},\\
M&=\tfrac23(0.067)+\tfrac13(0.092)=0.0753\,m_0,\\
\langle1/m\rangle^{-1}&=(13.57)^{-1}m_0=0.0737\,m_0.
\end{align}
In these units each product of a mass and an energy is divided by $\hbar^2/m_0=0.0762$ eV nm$^2$. With $\ell=(2.0)(1.0)/3.0=0.667$ nm, the parameter that sets the size of the corrections in (\ref{eq:E0}) and (\ref{eq:PB}) is
\begin{equation}
\eta=\frac{\ell^2M\Delta V}{\hbar^2}=\frac{0.444\times0.0753\times0.25}{0.0762}=0.110 .
\end{equation}
The bottom moves by $-\eta\Delta V/6=-4.6$ meV to 78.8 meV; the full layer model gives 78.9 meV. The barrier probability falls from 0.333 by $\eta/3=0.037$ to 0.297, against 0.298 in full. The in-plane mass becomes $0.0729\,m_0$, in agreement with the full value.

For the growth mass, (\ref{eq:Mz}) gives $0.0763\,m_0$, 1.2\% above the mean, while the full value $0.0768\,m_0$ is 2.0\% above it. The $d^2$ term is small here because it contains $\Delta m$. The next order contains a term that survives for equal masses. Second-order perturbation theory in the Fourier components $V_G$ then gives
\begin{equation}
E=\langle V\rangle+\frac{q^2}{2m}-\sum_{G>0}\frac{4m|V_G|^2}{G^2-4q^2},
\end{equation}
which lowers $1/m$ by the fraction $\sum_{G>0}32m^2|V_G|^2/G^4$. This is of order $d^4$, since $G$ is a multiple of $2\pi/d$. With $m=M$ and $|V_{2\pi/d}|=(\Delta V/\pi)\sin(\pi b/d)=0.069$ eV, the first component contributes 0.8\%, about the size of the difference. This is an estimate, since terms of the same order that contain $\Delta m$ are left out.

\paragraph{Longer periods.} Keep the proportions fixed and lengthen the period. The average stays at 83.3 meV, but the full bottom falls to 67.0 meV at $d=6$ nm and 39.4 meV at 12 nm, as the electron collects in the wells. At 12 nm $\eta$ is 16 times larger, about 1.8, and (\ref{eq:E0}) gives 10.1 meV: the expansion has failed. The averaging rules need $\eta\ll1$ as well as $qd\ll1$, and for unequal widths this is not enough: relative to $b/d$ the correction in (\ref{eq:PB}) is $\eta d/3b$, which grows as the barrier share shrinks. With the same masses and offset, $b/d=0.05$ and $d=14.8$ nm, $\eta$ is again 0.11, yet (\ref{eq:PB}) gives 0.013 against 0.025 in full, and the growth mass lies 11\% above $M$. Away from $k=0$, $\eta$ must also stay small when $\Delta V$ in it is replaced by $\Delta W$, which limits the in-plane wavenumber.

\paragraph{Slow fields.} Add a potential $U(z)$ that hardly changes over one period. Averaging (\ref{eq:system}) over a cell at $k=0$ gives, for the smooth part $F$ of $\psi$ and $\Phi$ of $\varphi$, $F'=M\Phi$ and $\Phi'=-2(E-\langle V\rangle-U)F$, or
\begin{equation}
-\frac{1}{2M}F''+\left(\langle V\rangle+U\right)F=EF .
\end{equation}
This is a leading-order argument. For a parabolic $U$ chosen to give a spacing of 20.00 meV with mass $M$, the layered system has a first spacing of 19.79 meV at $d=3.0$ nm and 19.96 meV at 1.5 nm. The first value is close to $20.00\sqrt{M/M_z}=19.8$ meV with the full $M_z$.

\section{What a real superlattice changes}

Nonparabolicity changes the layer masses. Let each layer mass depend on energy as $m_i(E)=m_i[1+(E-V_i)/G_i]$, with rough gaps $G_i$ of 1.4 eV in the well and 1.8 eV in the barrier. Lemma 2 holds at each fixed $E$, so near the bottom the leading-order masses are the same averages taken at $E=\langle V\rangle$. There the well mass rises to $0.0710\,m_0$ and the barrier mass falls to $0.0835\,m_0$. The two changes nearly cancel in the mean mass, but the contrast shrinks. The full layer model then gives $0.0762\,m_0$ along $z$ and $0.0743\,m_0$ in the plane, so the excess of the growth mass over the in-plane mass drops from about 5\% to 2.5\% of the latter.

Real layers consist of whole monolayers, about 0.28 nm thick, and their interfaces are not perfectly flat. The assumed 1.0 nm barrier is not a whole number of monolayers, and it is thin for an envelope description. One extra monolayer in every well lowers the bottom by 7.4 meV, more than the $d^2$ correction, and changes the mean mass from 0.0753 to $0.0746\,m_0$. The third significant figure of the masses is therefore meaningful as a comparison within the model, not as a prediction for a grown sample.

With fixed layer masses, room temperature and moderate doping hardly disturb the parabolic form along $z$. At the $q$ where the homogenized kinetic energy equals $k_BT=25.9$ meV (300 K), the full miniband gives 25.3 meV. At the Fermi energy of 49.1 meV, for $10^{18}$ electrons per cm$^3$ at 0 K, it gives 48.1 meV. Most of each shortfall comes from the full growth mass being 2.0\% larger than $M$, not from a departure from the parabola, which is 0.1\% and 0.2\% at these two points. With the energy-dependent masses used above the departure at the same two values of $q$ grows to 1.7\% and 3.2\%. With these fixed masses the miniband is 0.45 eV wide, with a gap of 0.24 eV above it at $q=\pi/d$; the energy-dependent masses used above would narrow the miniband to about 0.37 eV. Its upper part lies above other conduction valleys of GaAs, which start roughly 0.3 eV above the well edge, so the one-band model should not be trusted there. A field whose potential drop per period equals the fixed-mass miniband width would be 1.5 MV/cm, beyond the rough breakdown field of GaAs, a few tenths of a MV/cm.

\section*{Calculated quantities}
\begin{verbatim}
Random profiles: least bound margin = 1.228 meV
Smooth profile: error ratio, 1.0 to 0.5 nm = 4.052
Contrast model: 60% m=0.05, 40% m=0.20 m0, offset 0.2 eV
  test point q = 0.4, k = 0.3 1/nm
  error ratio 1.0 to 0.5 nm, averages = 4.033
  error ratio 1.0 to 0.5 nm, 2nd order = 16.05
  mean mass = 0.1100, 1/mean inverse = 0.0714 m0
  d = 4.0 nm: growth 0.1282, in-plane 0.0657 m0
  d = 2.0 nm: growth 0.1136, in-plane 0.0698 m0
  d = 1.0 nm: growth 0.1109, in-plane 0.0710 m0
  d = 0.5 nm: growth 0.1102, in-plane 0.0713 m0
Example inputs (rough GaAs/AlGaAs)
  widths 2.0, 1.0 nm; period 3.0 nm
  masses 0.067, 0.092 m0; offset 0.25 eV
Bottom, average potential = 83.33 meV
Bottom, second order = 78.76 meV
Bottom, full layer model = 78.87 meV
Mesh 150 to 300 shift = -0.00074 meV
Mesh 300 minus transfer = 0.00025 meV
Growth mass: mean 0.07533, 2nd 0.07626, full 0.07682 m0
Mean inverse mass = 13.573 1/m0
In-plane mass: mean 0.07367, 2nd 0.07288, full 0.07291 m0
Barrier thickness share = 0.3333
Barrier probability: 2nd 0.2967, full 0.2981
Trap spacing, homogenized = 20.000 meV
Trap spacing, layers d=3.0 nm = 19.792 meV
Trap spacing, layers d=1.5 nm = 19.964 meV
Period 3 nm bottom: 2nd 78.76, full 78.87 meV
Period 6 nm bottom: 2nd 65.03, full 67.04 meV
Period 12 nm bottom: 2nd 10.10, full 39.43 meV
Nonparabolicity gaps = 1.4, 1.8 eV (rough)
  layer masses at <V> = 0.0710, 0.0835 m0
  short-period masses: growth 0.07515, in-plane 0.07472 m0
  full bottom shift = 0.02 meV
  full masses: growth 0.07617, in-plane 0.07430 m0
Extra 0.28 nm in well: shift = -7.42 meV
kT at 300 K = 25.85 meV; full band 25.32 meV
Fermi energy at 1e+18 cm^-3, 0 K = 49.13 meV
  full band at the same q = 48.07 meV
Miniband width = 0.4461 eV
First minigap at q = pi/d = 0.2394 eV
Field with drop per period = width: 1.49 MV/cm
\end{verbatim}
